# How sharp is the emission front in SONOS retention, and what does the sharp-front formula get wrong?

**Question**

I am planning retention bakes of a SONOS cell between 150 and 250 °C, with nitride traps about 1.1 eV deep. My notes go like this. A trap of depth $E$ emits at the rate $e_n=AT^2e^{-E/kT}$. After a time $t$, traps shallower than

$$E_d=kT\ln(AT^2t)$$

are empty and deeper ones are still full. Hence

$$\frac{dV_T}{d\log_{10}t}=-\ln 10\;kT\,q\,g(E_d)\,t_N\left[\frac{t_b}{\varepsilon_b}+\frac{t_N}{2\varepsilon_N}\right],$$

and if I divide the slope by $kT$, bakes at all temperatures should fall on one curve against $E_d$.

The step "shallower is empty, deeper is full" bothers me, because emission is exponential in time and no trap empties at a sharp instant. Where does this enter, what is the first correction, and does it matter for my bakes?

---

**Answer**

The first correction moves the energy axis. The slope measures the trap density near $E_d+\gamma kT$, where $\gamma$ is Euler's constant, 0.577. In your bakes that is 21.0 meV at 150 °C and 26.0 meV at 250 °C. It is equivalent to multiplying $A$ by $e^\gamma=$ 1.78, so a collapse with a freely fitted $A$ hides it.

## What stays assumed

I drop the sharp front and keep the other premises:

- All traps are full at $t=0$, and the bake temperature $T$, which is the Celsius value plus 273.15 K, is constant.
- An emitted electron leaves the nitride and is not recaptured.
- $A$ is one constant for all traps, and the field does not change $E$.
- The traps are uniform across the nitride thickness $t_N$. Their density per volume and energy is $g(E)$, with $E$ measured downward from the nitride conduction band edge.
- No other charge in the stack changes.

The permittivities $\varepsilon_b$ and $\varepsilon_N$ of blocking oxide and nitride are absolute ones, and $q>0$. Let $n(t)$ be the trapped electron density per volume. A layer of trapped electrons at distance $y$ from the blocking oxide raises the threshold voltage by its charge per area times $t_b/\varepsilon_b+y/\varepsilon_N$. Integrating over the nitride gives

$$V_T=V_0+K\,n(t),\qquad K=q\,t_N\left[\frac{t_b}{\varepsilon_b}+\frac{t_N}{2\varepsilon_N}\right],$$

where $V_0$ is the threshold voltage with empty traps. The electrostatics does not involve the front. The assumption enters in $n(t)$.

## Where the sharp front enters

A trap that was full at $t=0$ is still full at $t$ with probability $f=e^{-e_nt}$. By the definition of $E_d$,

$$e_nt=e^{(E_d-E)/kT},$$

so

$$f=\exp(-e^{-x}),\qquad x=\frac{E-E_d}{kT}.$$

Your notes replace this function by a step at $x=0$. Two features get lost.

First, the front has a width. The occupation rises from one tenth to nine tenths over 3.08 $kT$, which is 112 meV at 150 °C and 139 meV at 250 °C.

Second, the front is not centred on $E_d$. At $E=E_d$ the occupation is $1/e$, and it reaches one half at $E_d+$ 0.367 $kT$. A symmetric smearing would produce no correction of first order in $kT$. This front is lopsided about $E_d$, and that produces one.

## The slope without the step

As time runs, $E_d$ advances by $kT$ per unit of $\ln t$, so $\partial x/\partial\ln t=-1$ at fixed $E$. Therefore

$$\frac{\partial f}{\partial\ln t}=-w(x),\qquad w(x)=\exp(-x-e^{-x}).$$

Integrating over the traps, with $g=0$ outside the range where there are any,

$$\frac{dn}{d\ln t}=-\int g(E)\,w\!\left(\frac{E-E_d}{kT}\right)dE=-kT\int_{-\infty}^{\infty}g(E_d+kTx)\,w(x)\,dx.$$

Define the apparent trap density as what your formula would extract from the measured slope:

$$\hat g(E_d)=-\frac{1}{\ln10\;kT\,K}\frac{dV_T}{d\log_{10}t}.$$

Then

$$\hat g(E_d)=\int_{-\infty}^{\infty}g(E_d+kTx)\,w(x)\,dx.$$

The sharp front would give $\hat g=g$. The emission kinetics gives an average of $g$ with the weight $w$.

## The first correction

The moments of $w$ follow from one integral. With $u=e^{-x}$, for $s<1$,

$$\int_{-\infty}^{\infty}e^{sx}w(x)\,dx=\int_0^\infty u^{-s}e^{-u}\,du=\Gamma(1-s).$$

At $s=0$ this equals 1, so $w$ is normalised. The first derivative at $s=0$ gives the mean $\gamma$. The second derivative of the logarithm gives the variance $\pi^2/6$.

For a $g$ that is smooth on the scale $kT$, expand under the integral:

$$\hat g(E_d)=g(E_d)+\gamma\,kT\,g'(E_d)+O\big((kT)^2\big).$$

The term $\gamma kT\,g'(E_d)$ is the first correction. It is the start of a Taylor series for a displaced argument, so it pays to expand about the mean of the weight instead:

$$\hat g(E_d)=g(E^*)+\frac{\pi^2}{12}(kT)^2g''(E^*)+O\big((kT)^3\big),$$

$$E^*=E_d+\gamma kT=kT\ln(e^\gamma AT^2t).$$

No first-order term is left. The corrected slope formula is

$$\frac{dV_T}{d\log_{10}t}\simeq-\ln10\;kT\,K\,g(E^*),$$

which is your formula with $E_d$ replaced by $E^*$.

## What it does to a trap spectrum

For the shift of a whole spectrum you don't need the expansion. Let $g$ have total density $N$, mean depth $\bar E$ and standard deviation $\sigma$. Multiply $\hat g(E_d)$ by $E_d$, integrate over $E_d$, and substitute $E=E_d+kTx$:

$$\frac1N\int E_d\,\hat g(E_d)\,dE_d=\frac1N\iint(E-kTx)\,g(E)\,w(x)\,dE\,dx=\bar E-\gamma kT.$$

The same substitution gives the variance, because the weight factorises in $E$ and $x$:

$$\hat\sigma^2=\sigma^2+\frac{\pi^2}{6}(kT)^2.$$

So the sharp-front spectrum has its centroid too shallow by $\gamma kT$, and it is too wide.

Use the centroid here, not the peak. For a single level at $E_1$ the apparent density is $(N/kT)\,w\big((E_1-E_d)/kT\big)$. Since $w'(x)=(e^{-x}-1)\,w(x)$ vanishes at $x=0$, its peak sits at $E_d=E_1$, unshifted, while its centroid is at $E_1-\gamma kT$.

## Numbers for your bakes

Take a model cell with a Gaussian $g$ centred at $E_0=$ 1.1 eV, with an assumed standard deviation of 0.15 eV and an assumed $A=$ 1000 s⁻¹ K⁻². The Gaussian is extended over all $E$.

| | 150 °C | 250 °C |
|---|---|---|
| $kT$ (meV) | 36.5 | 45.1 |
| time at which $E_d=E_0$ (s) | 7.05 × 10⁴ | 144 |
| centroid shift $\gamma kT$ (meV) | 21.0 | 26.0 |
| apparent width $\hat\sigma$ (meV) | 157 | 161 |

Now look at the slope at three positions of the front. "First order" is $\gamma kT\,g'/g$ at $E_d$. "Full" is $\hat g(E_d)/g(E_d)-1$ from the integral. "Relabelled" places the front so that $E^*$, instead of $E_d$, has the stated value, and gives $\hat g/g(E^*)-1$. All entries are in percent.

| Position | Bake (°C) | First order | Full | Relabelled |
|---|---|---|---|---|
| $E_0-\sigma$ | 150 | 14.0 | 11.4 | -1.2 |
| $E_0-\sigma$ | 250 | 17.3 | 12.6 | -2.2 |
| $E_0$ | 150 | 0 | -5.0 | -4.3 |
| $E_0$ | 250 | 0 | -7.2 | -6.3 |
| $E_0+\sigma$ | 150 | -14.0 | -12.3 | 0.6 |
| $E_0+\sigma$ | 250 | -17.3 | -14.4 | 1.0 |

On both flanks, moving the axis by $\gamma kT$ removes more than half of the error. At the top $g'=0$, so the first correction vanishes there. What remains is the curvature term, and it is negative because $g''<0$: the front averages over the peak and lowers it.

## Why the collapse does not reveal the shift

The two bakes are displaced by nearly the same amount. Their centroids on the $E_d$ axis differ by

$$\gamma k(T_2-T_1),$$

which is 4.97 meV between 150 and 250 °C. That is less than a third of the shift in either bake.

Suppose you read the cell from 10 s to 10⁵ s. The front then scans from 0.777 to 1.11 eV at 150 °C and from 0.980 to 1.39 eV at 250 °C. The depth $E_0$ lies in both windows, so you can compare the bakes there. By the table, the two apparent densities at $E_d=E_0$ differ from each other by less than either differs from $g$. Agreement between the bakes therefore does not show that either of them gives $g$.

It gets worse if you choose $A$ to make the curves coincide. With a trial constant $A'$ the axis is $E_d+kT\ln(A'/A)$, and the centroid lies at

$$\bar E+kT\left[\ln\frac{A'}{A}-\gamma\right].$$

This is the same at two different temperatures if and only if $A'=e^\gamma A$, and then it equals $\bar E$. So there are two cases:

- **$A$ fitted by aligning the centroids:** the depth axis is right, but the fitted constant exceeds the emission prefactor by the factor 1.78. Divide by it before you interpret $A$.
- **$A$ taken from elsewhere as the emission prefactor:** add $\gamma kT$ to every $E_d$, using the temperature of that bake.

## What it does to retention

The same weight governs the charge that is left. With $G(\epsilon)=\int_\epsilon^\infty g\,dE$, integration by parts gives

$$V_T-V_0=K\int_{-\infty}^{\infty}G(E_d+kTx)\,w(x)\,dx=K\,G(E^*)+O\big((kT)^2\big).$$

To first order the threshold voltage depends on time through $e^\gamma AT^2t$. A given loss is thus reached earlier than the sharp front predicts, by the factor $e^\gamma$ in time.

To put volts on it, assume a nitride of 6 nm and a blocking oxide of 6 nm, relative permittivities of 7.5 and 3.9, and 10¹⁹ traps per cm³. The full traps then shift the threshold by 2.10 V. At 250 °C the sharp front predicts that half of this is left after 144 s. The first correction lowers $V_T$ at that moment by $K\gamma kT\,g(E_0)=$ 146 mV, and the full integral lowers it by 129 mV.

You can also test the time factor. At 81.1 s, which is the sharp-front half-time divided by $e^\gamma$, the full integral leaves 50.3 % of the charge. So keep your formula, and read the trap density at $E_d+\gamma kT$.